# Gamma-only sampling of the L point in rocksalt GeTe supercells

**Comment on the argument that a 250-atom cell needs no k-points**

The manuscript models rocksalt GeTe by repeating the two-atom primitive cell five times along each primitive vector. The cell has 250 atoms and edges of 2.1 nm. Its levels are computed at the supercell's $\Gamma$ point alone, and the separation of the highest filled and lowest empty level, 1.16 eV, is reported as the band gap. The justification reads: "The Brillouin zone of so large a cell is tiny, the bands hardly disperse across it, and $\Gamma$ therefore represents the whole zone."

The zone is indeed small. Whether it is small enough depends on which wave vectors of the crystal are present at the supercell's $\Gamma$, and on how fast the bands vary between them. The manuscript examines neither.

**Which wave vectors are present**

Let $a$ be the cubic lattice constant. The primitive vectors are $\mathbf a_1=\frac a2(0,1,1)$, $\mathbf a_2=\frac a2(1,0,1)$, $\mathbf a_3=\frac a2(1,1,0)$, and the reciprocal vectors are $\mathbf b_1=\frac{2\pi}a(-1,1,1)$ and its analogues, so that $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. Write $\mathbf k=\sum_i f_i\mathbf b_i$.

A supercell with edges $N_i\mathbf a_i$, sampled at $\Gamma$, admits only states that are periodic over each edge. A Bloch state acquires the phase $e^{i\mathbf k\cdot N_i\mathbf a_i}=e^{2\pi iN_if_i}$, so it is admitted if and only if

$$N_if_i\in\mathbb Z\qquad(i=1,2,3).$$

There are $N_1N_2N_3$ inequivalent solutions, one for each primitive cell in the supercell. Their bands therefore account for all the supercell's levels.

The four L points have $f=(\frac12,\frac12,\frac12)$, $(\frac12,0,0)$, $(0,\frac12,0)$ and $(0,0,\frac12)$. Each has at least one component $\frac12$, and $N_i/2$ is an integer only for even $N_i$. Hence:

- if all three $N_i$ are odd, no L point is present, whatever the size of the cell;
- if all three are even, all four are present;
- a $2\times3\times3$ cell contains one of them, $(\frac12,0,0)$.

The same parity rule holds for $M\times M\times M$ conventional cubic cells. There $\mathbf k_L=\frac\pi a(\pm1,\pm1,\pm1)$, and the phase across an edge $Ma$ is $e^{\pm i\pi M}$. The 64-atom cell ($M=2$) contains L; the larger 216-atom cell ($M=3$) does not.

**How near an odd cell comes**

For equal odd $N$, the displacement of an admitted point from $(\frac12,\frac12,\frac12)$ has components $f_i-\frac12=o_i/(2N)$, with every $o_i$ odd. In Cartesian form it is

$$\boldsymbol\kappa=\frac{\pi}{aN}\,(-o_1+o_2+o_3,\;o_1-o_2+o_3,\;o_1+o_2-o_3).$$

Each bracketed entry is a sum of three odd numbers, hence odd, hence at least 1 in magnitude. The shortest displacement is reached for $o=\pm(1,1,1)$:

$$q=\frac{\sqrt3\,\pi}{aN}=\frac{|\Gamma L|}{N}.$$

It points along $\Gamma$–L. The other L points follow by cubic symmetry. This is the sound part of the manuscript's argument: the miss shrinks with $N$. It never becomes zero for odd $N$, and the energy it costs has to be calculated.

The sign of that cost is fixed. The highest valence level over a subset of wave vectors cannot exceed the true maximum, and the lowest conduction level cannot lie below the true minimum. For a fixed Hamiltonian, $\Gamma$-only sampling can therefore overestimate the gap of the perfect crystal but not underestimate it.

**Is the band edge at L?**

Folding is geometry; the position of the edge is a property of the Hamiltonian. I use the manuscript's own Hamiltonian, a spinless tight-binding model with s and p orbitals on both atoms, so its 1.16 eV is reproduced below by construction. Its round parameters lie in the rough regime of rocksalt GeTe, with $a=0.60$ nm, and are not a fit. The site energies are $-6$ and $2$ eV (Ge s, p) and $-10$ and $0$ eV (Te s, p).

Let $c_i=\cos(k_ia/2)$ and $s_i=\sin(k_ia/2)$. Summing the phases of the neighbours at $\pm\frac a2\hat{\mathbf x}_i$ gives

$$\langle \mathrm{Ge}\,s|H|\mathrm{Te}\,s\rangle=2V_{ss}(c_1+c_2+c_3),$$
$$\langle \mathrm{Ge}\,s|H|\mathrm{Te}\,p_i\rangle=2iV_1s_i,\qquad \langle \mathrm{Ge}\,p_i|H|\mathrm{Te}\,s\rangle=-2iV_2s_i,$$
$$\langle \mathrm{Ge}\,p_i|H|\mathrm{Te}\,p_i\rangle=2V_\sigma c_i+2V_\pi(c_j+c_k),$$

where $i,j,k$ are all different. The s–p terms are sines because the hopping changes sign with the bond direction. The values are $V_{ss}=-0.5$, $V_1=0.8$, $V_2=0.6$, $V_\sigma=2$ and $V_\pi=-0.5$ eV.

A Ge–Ge $\sigma$ hopping $W=0.25$ eV between p orbitals is added. In the $ij$ plane the direction cosines are $\pm1/\sqrt2$, so each hop contributes $\pm W/2$. The phase sums are $4c_ic_j$ for like orbitals and $(2is_i)(2is_j)=-4s_is_j$ for unlike ones. The result is a diagonal term $2Wc_i(c_j+c_k)$ and an off-diagonal term $-2Ws_is_j$.

At L, $c_i=0$ and $s_i=1$, so the nearest-neighbour s–s and p–p couplings vanish. The Te combination $(p_x+p_y+p_z)/\sqrt3$ couples only to Ge s, with strength $2\sqrt3V_1$. The same Ge combination is lowered by $4W$, to 1 eV, and couples only to Te s, with strength $2\sqrt3V_2$. The upper roots of these two $2\times2$ problems are

$$E_v=\frac{0-6}2+\sqrt{3^2+12(0.8)^2}=1.084\ \text{eV},$$
$$E_c=\frac{1-10}2+\sqrt{5.5^2+12(0.6)^2}=1.380\ \text{eV}.$$

The remaining p doublets lie at 0 eV (Te) and $2+2W=2.5$ eV (Ge). Ten electrons per atom pair fill five bands, so $E_v$ is the highest filled level at L and $E_c$ the lowest empty one. The gap there is $E_g=0.296$ eV.

A $24^3$ mesh places both band edges at L. None of 20,000 further random wave vectors gave a higher valence level or a lower conduction level.

**What the supercells return**

Supercells of this model were built atom by atom and diagonalized at $\Gamma$. For $N=2$ to 6, their full spectra agree with the union of the Bloch levels at the admitted points.

| $N$ | atoms | gap (eV) | degeneracy of top valence level |
|---|---|---|---|
| 2 | 16 | 0.30 | 4 |
| 3 | 54 | 1.94 | 8 |
| 4 | 128 | 0.30 | 4 |
| 5 | 250 | 1.16 | 12 |
| 6 | 432 | 0.30 | 4 |

The 16-atom cell gives the correct gap of the perfect crystal and the manuscript's 250-atom cell misses it by 0.86 eV. In conventional cells, 64 atoms give 0.30 eV and 216 atoms give 1.77 eV.

The degeneracies, which exclude spin, show where the levels come from. Four is the number of L points. Eight is the number of nearest points, one on either side of each L.

The twelve at $N=5$ have another origin. On the $\Gamma$–K line, $\mathbf k=\frac2a(0,t,t)$, the p–p coupling of $p_y$ and of $p_z$ is

$$2V_\sigma\cos t+2V_\pi(1+\cos t)=(3\cos t-1)\ \text{eV}.$$

The point $f=(\frac25,\frac15,\frac15)$, present for $N=5$, has $t=2\pi/5$ and a coupling of only $-0.07$ eV. Little p–p repulsion pushes these Te states down, while Ge s still pushes their symmetric combination up. The level lies at 0.6992 eV, against 0.6988 eV at the points nearest L. This near tie belongs to the chosen parameters. The lowest empty level still comes from the points nearest L, so the manuscript's cell would even suggest an indirect gap in a model whose gap is direct.

**How slowly the odd cells converge**

Let $g$ be the direct gap at a displacement $\kappa$ from L along $\Gamma$–L. Time reversal gives equal levels at $\mathbf k$ and $-\mathbf k$, and L and $-$L differ by a reciprocal vector, so $g(\kappa)=g(-\kappa)$. The linear term vanishes. In this model the full set of admitted points at $N=9$ and $N=15$ gives the same gap as the points nearest L alone, so both edges are taken from those points. For small $q$

$$E_g^{(N)}-E_g\simeq\tfrac12g''q^2=\frac{\hbar^2q^2}{2\mu},\qquad \mu=\frac{\hbar^2}{g''}.$$

Here $\mu$ is the reduced electron–hole mass along this direction. The model has $g''=1.237$ eV nm$^2$, hence $\mu=0.062\,m_e$. With $|\Gamma L|=9.069$ nm$^{-1}$, the error is about $50.9/N^2$ eV.

At $N=201$ this law and the nearest-point calculation both give 1.3 meV. At $N=9$ the law predicts 0.63 eV, but the error is 0.39 eV. The reason is the p–p coupling that vanishes at L. With $k_ia/2=\pi/2-\delta$ and $\delta=\pi/(2N)$, it is $V=2(V_\sigma+2V_\pi)\sin\delta=2\sin\delta$ eV between the two edge states, if their s admixture is ignored. Two levels separated by $E_g$ and coupled by $V$ end up separated by

$$\sqrt{E_g^2+4V^2}.$$

This is quadratic in $\delta$ while $2V\ll E_g$, which requires $N\gg2\pi/0.296\approx21$, and nearly linear in the opposite limit. For $N=9$ it gives 0.755 eV. The full model gives 0.681 eV, so the estimate is 11% too high. Two neglected effects act in opposite directions. Solving the two $2\times2$ s–p problems at this wave vector and coupling their upper states, the s admixture reduces the coupling from 0.347 to 0.286 eV: the smaller p weight of the two states brings it to 0.319 eV, and the s–s hopping between their s parts removes a further 0.033 eV. The uncoupled levels also move apart, from 0.296 to 0.371 eV, mostly because the Ge–Ge hopping lowers the Ge p combination less away from L: it lies at $2-4W(s_i^2-c_i^2)=1.060$ eV instead of 1 eV. This offsets part of the reduction; together they give $\sqrt{0.371^2+4(0.286)^2}\approx0.68$ eV.

Among odd cells, an error below 0.05 eV first requires $N=31$, which means 59,582 atoms and edges of 13 nm. An error below the thermal energy at 300 K, 0.026 eV, requires $N=45$: 182,250 atoms and 19 nm.

**The remedy, and where parity does not help**

In the cubic crystal, where the four L points are equivalent, an odd cell can be kept if it is sampled at its own wave vector $(\frac12,\frac12,\frac12)$, that is, with antiperiodic boundaries. The admitted points then satisfy $N_if_i=\frac12$ modulo 1, which $f_i=\frac12$ fulfils for odd $N_i$. The model's cells with $N=3$ and $N=5$ then both return 0.296 eV. To include all four L points, which matters once distortion or disorder makes them differ, a $\Gamma$-centred $2\times2\times2$ mesh of the supercell suffices.

An even cell is no general guarantee. An edge at $\Gamma$ is present for every $N$, but one at $f=(\frac25,\frac15,\frac15)$ would require multiples of five. In a self-consistent calculation, poor sampling can also change the density and hence the Hamiltonian, an error not treated here.

**Relation to the real material**

The lattice constant and a gap of a few tenths of an eV are roughly those of rocksalt GeTe. The mass is not calibrated; in the parabolic regime the required $N$ scales as $\mu^{-1/2}$. GeTe at room temperature is rhombohedral, with short and long bonds, and phase-change alloys are disordered. Each effect was added to the model separately:

- Spin–orbit coupling, with rough atomic splittings of 0.2 eV (Ge) and 0.8 eV (Te), lowers the gap to 0.20 eV; the $N=5$ cell gives 1.07 eV.
- A 10% alternation of the nearest-neighbour hoppings raises the gap to 0.50 eV; the $N=5$ cell gives 1.22 eV. Antiperiodic boundaries admit only one L point: they recover 0.50 eV when the alternation is along $[111]$, but give 0.58 eV when it is along $[\bar111]$.
- Random site energies within $\pm0.10$ eV, one sample per size, give 0.30 eV for $N=4$ and 1.13 eV for $N=5$. Folding is then only approximate.

Taken one at a time, these effects move the gap by up to 0.2 eV, while the difference between the $N=4$ and $N=5$ cells stays above 0.7 eV. With spin–orbit coupling and alternation together, as in the rhombohedral phase but without its lattice shear, the edges move slightly off L: the gap is 0.41 eV, the $N=4$ cell gives 0.44 eV and the $N=5$ cell 1.11 eV, so an even cell is then close but no longer exact. The $2\times2\times2$ mesh of the $N=5$ cell likewise gives 0.44 eV. Vacancies are not included, and in an amorphous cell L is not defined.

**Request to the authors**

The 1.16 eV should not be called the band gap. The levels should be recomputed with the $2\times2\times2$ mesh, or in a cell with even repeats, and the position of the band edges should be established from the primitive cell first. The main values behind this comment are in the numerical output below.

## Computed values

```
lattice constant 0.60 nm
site energies Ge s,p; Te s,p: -6.0 2.0 -10.0 0.0 eV
hoppings ss, pp-sigma, pp-pi: -0.5 2.0 -0.5 eV
hoppings Ge s-Te p, Te s-Ge p: 0.8 0.6 eV
hopping Ge-Ge pp-sigma: 0.25 eV
valence edge at L 1.0841 eV
conduction edge at L 1.3796 eV
true gap (at L) 0.2955 eV
top valence level on Gamma-K line 0.7016 eV at ka/2 = 0.394 pi
primitive repeats: N, atoms, Gamma-only gap (eV), top degeneracy
  2   16 0.2955 4 (valence: L)
  3   54 1.9371 8 (valence: near L 0.3768 eV, Gamma-K -1.2644 eV)
  4  128 0.2955 4 (valence: L)
  5  250 1.1566 12 (valence: near L 0.6988 eV, Gamma-K 0.6992 eV)
  6  432 0.2955 4 (valence: L)
conventional cubic repeats: M, atoms, Gamma-only gap (eV)
  1    8 5.0000
  2   64 0.2955
  3  216 1.7654
mixed 2x3x3 cell: gap 0.2955 eV, top degeneracy 1
N=3 at supercell point (1/2,1/2,1/2): gap 0.2955 eV
N=5 at supercell point (1/2,1/2,1/2): gap 0.2955 eV
|Gamma L| 9.069 1/nm
gap curvature along Gamma-L 1.2372 eV nm^2
longitudinal reduced mass 0.0616 m_e
odd N: q (1/nm); gap error (eV): full mesh, nearest point, parabola
    5 1.8138 0.86109 0.86151 2.03509
    7 1.2956 0.54957 0.54957 1.03831
    9 1.0077 0.38527 0.38527 0.62811
   15 0.6046 0.17526 0.17526 0.22612
  101 0.0898    -    0.00495 0.00499
  201 0.0451    -    0.00126 0.00126
thermal energy at 300 K 0.0259 eV
error < 0.0500 eV needs odd N=31, 59582 atoms, edge 13.2 nm
error < 0.0259 eV needs odd N=45, 182250 atoms, edge 19.1 nm
spin-orbit splittings Ge, Te: 0.2 0.8 eV
bond alternation of hoppings: 10 %
effect: gap (eV) at L, on 12^3 mesh, for N=4, for N=5
  spin-orbit: 0.2014 0.2014 0.2014 1.0678
  alternation: 0.5017 0.5017 0.5017 1.2226
site disorder +/-0.10 eV, one sample each: N=4 0.2969 eV, N=5 1.1326 eV
```
